# The single optical line of the half-filled Hubbard dimer: a numerical check

```python
"""Optical line of the half-filled Hubbard dimer.

Result under test, with R = sqrt(U^2 + 16 t^2):
  one dipole-allowed line at omega = (U + R)/2,
  dipole strength |X|^2 = (d^2/2)(1 - U/R),
  oscillator strength f = (2m/hbar^2) omega |X|^2 = (m/hbar^2) 8 t^2 d^2 / R,
  so that f -> (m/hbar^2) 8 d^2 t^2 / U when U >> t.
Symbols: t hopping (eV), U on-site repulsion (eV), d site distance (angstrom),
X position operator along the bond, m electron mass.
The left-hand sides come from diagonalizing the two-electron problem built
from explicit fermion operators.
"""
from functools import reduce
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10

# Fermion operators; mode order: site 1 up, site 1 down, site 2 up, site 2 down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
one = np.eye(2)
c = [reduce(np.kron, [sign] * k + [lower] + [one] * (3 - k)) for k in range(4)]
cd = [op.T for op in c]
n = [cd[k] @ c[k] for k in range(4)]
for i in range(4):
    for j in range(4):
        assert np.allclose(c[i] @ cd[j] + cd[j] @ c[i], np.eye(16) * (i == j))

two_electron = np.where(np.isclose(np.diag(sum(n)), 2))[0]


def sector(op):
    """Restrict an operator to the two-electron states."""
    return op[np.ix_(two_electron, two_electron)]


hop = cd[0] @ c[2] + cd[1] @ c[3]
HOP = sector(hop + hop.T)
DOUBLE = sector(n[0] @ n[1] + n[2] @ n[3])
POLAR = sector(n[2] + n[3] - n[0] - n[1]) / 2
s_plus = cd[0] @ c[1] + cd[2] @ c[3]
s_z = (n[0] + n[2] - n[1] - n[3]) / 2
SPIN2 = sector(s_plus.T @ s_plus + s_z @ (s_z + np.eye(16)))
n_anti = sum((cd[s] - cd[s + 2]) @ (c[s] - c[s + 2]) for s in (0, 1)) / 2
SWAP = sector(expm(1j * np.pi * n_anti).real)      # exchanges the two sites

vacuum = np.zeros(16)
vacuum[0] = 1.0


def pair(a, b):
    return (cd[a] @ cd[b] @ vacuum)[two_electron]


covalent = (pair(0, 3) + pair(2, 1)) / np.sqrt(2)
ionic_even = (pair(0, 1) + pair(2, 3)) / np.sqrt(2)
ionic_odd = (pair(0, 1) - pair(2, 3)) / np.sqrt(2)


def spectrum(U, t, d):
    """Diagonalize and collect every line that starts from the ground state."""
    H = -t * HOP + U * DOUBLE
    energies, states = np.linalg.eigh(H)
    ground = states[:, 0]
    amplitudes = states.T @ (d * POLAR @ ground)
    lines = []
    for energy, amp in zip(energies, amplitudes):
        if lines and abs(energy - lines[-1][0]) < 1e-6 * t:
            lines[-1][1] += amp**2
        else:
            lines.append([energy, amp**2])
    total = sum(line[1] for line in lines)
    bright = [line for line in lines if line[1] > 1e-9 * total]
    assert len(bright) == 1, "more than one bright level"
    omega = bright[0][0] - energies[0]
    strength = bright[0][1]
    return dict(H=H, E=energies, g=ground, omega=omega, X2=strength,
                f=2 * omega * strength / HBAR2_OVER_M,
                ionic=ground @ DOUBLE @ ground,
                kinetic=-t * ground @ HOP @ ground)


def f_strong(U, t, d):
    return 8 * d**2 * t**2 / (U * HBAR2_OVER_M)


t, d, U_case = 0.5, 3.0, 4.0
ratios = [0, 1, 2, 4, 8, 16, 32, 64]
results = []
for ratio in ratios:
    U = ratio * t
    R = np.sqrt(U**2 + 16 * t**2)
    r = spectrum(U, t, d)
    results.append(r)
    H, g = r["H"], r["g"]
    # Energies, strengths and the hopping-energy sum rule
    assert np.allclose(r["E"], sorted([(U - R) / 2, 0, 0, 0, U, (U + R) / 2]),
                       atol=1e-10)
    assert np.isclose(r["omega"], (U + R) / 2, rtol=1e-10)
    assert np.isclose(r["X2"], d**2 / 2 * (1 - U / R), rtol=1e-8)
    assert np.isclose(r["f"], 8 * t**2 * d**2 / (R * HBAR2_OVER_M), rtol=1e-8)
    assert np.isclose(r["f"], -d**2 * r["kinetic"] / HBAR2_OVER_M, rtol=1e-8)
    assert np.isclose(r["kinetic"], -8 * t**2 / R, rtol=1e-8)
    # Action of the Hamiltonian on the singlet basis
    assert np.allclose(H @ covalent, -2 * t * ionic_even)
    assert np.allclose(H @ ionic_even, U * ionic_even - 2 * t * covalent)
    assert np.allclose(H @ ionic_odd, U * ionic_odd)
    # Composition of the ground state
    alpha = 0.5 * np.arctan2(4 * t, U)
    trial = np.cos(alpha) * covalent + np.sin(alpha) * ionic_even
    assert np.isclose(abs(trial @ g), 1, atol=1e-12)
    assert np.isclose(r["ionic"], np.sin(alpha)**2, rtol=1e-8)
    # Selection rule: the dipole-excited state is an odd singlet eigenstate
    excited = d * POLAR @ g
    assert np.allclose(H @ excited, U * excited, atol=1e-10)
    assert np.allclose(SPIN2 @ excited, 0, atol=1e-10)
    assert np.allclose(SPIN2 @ g, 0, atol=1e-10)
    assert np.allclose(SWAP @ g, g, atol=1e-10)
    assert np.allclose(SWAP @ excited, -excited, atol=1e-10)

assert np.allclose(POLAR @ covalent, 0)
assert np.allclose(POLAR @ ionic_even, -ionic_odd)
assert np.allclose(SWAP @ POLAR @ SWAP, -POLAR)
triplets = [pair(0, 2), pair(1, 3), (pair(0, 3) - pair(2, 1)) / np.sqrt(2)]
for state in triplets:
    assert np.allclose(SPIN2 @ state, 2 * state)
    assert np.allclose((-t * HOP + U_case * DOUBLE) @ state, 0)

# Mirror-image orbitals have no position matrix element between the sites
x = np.linspace(-12, 12, 4801)
dx = x[1] - x[0]
left = (1 + 0.4 * (x + 1.5)) * np.exp(-0.6 * (x + 1.5)**2)
raw = np.array([left, left[::-1]])
overlap = raw @ raw.T * dx
assert abs(overlap[0, 1] / overlap[0, 0]) > 0.01       # a non-trivial overlap
w, v = np.linalg.eigh(overlap)
orbitals = v @ np.diag(w**-0.5) @ v.T @ raw
position = (orbitals * x) @ orbitals.T * dx
assert abs(position[0, 1]) < 1e-10
assert np.isclose(position[0, 0], -position[1, 1]) and abs(position[0, 0]) > 0.5

# Power laws at strong coupling, from diagonalization alone
U_big, step = 400 * t, 1.05
base = spectrum(U_big, t, d)
more_U = spectrum(U_big * step, t, d)
more_t = spectrum(U_big, t * step, d)
slope_f_U = np.log(more_U["f"] / base["f"]) / np.log(step)
slope_f_t = np.log(more_t["f"] / base["f"]) / np.log(step)
slope_X2_U = np.log(more_U["X2"] / base["X2"]) / np.log(step)
# leading corrections are of order 16 (t/U)^2 = 1e-4
assert abs(slope_f_U + 1) < 1e-3
assert abs(slope_f_t - 2) < 1e-3
assert abs(slope_X2_U + 2) < 1e-3
assert abs(base["f"] / f_strong(U_big, t, d) - 1) < 1e-3
assert abs(base["X2"] / (4 * d**2 * t**2 / U_big**2) - 1) < 1e-3
assert abs(-base["E"][0] / (4 * t**2 / U_big) - 1) < 1e-3
assert abs(abs(ionic_even @ base["g"]) / (2 * t / U_big) - 1) < 1e-3
mid = spectrum(40 * t, t, d)
deficit = 1 - mid["f"] / f_strong(40 * t, t, d)
assert abs(deficit / (8 / 40**2) - 1) < 0.02   # next order is 12 (t/U)^2

one_percent = brentq(
    lambda q: spectrum(q * t, t, d)["f"] / f_strong(q * t, t, d) - 0.99, 5, 100)
assert np.isclose(one_percent, 4 * 0.99 / np.sqrt(1 - 0.99**2), rtol=1e-6)

case = spectrum(U_case, t, d)
print(f"hopping t = {t:.2f} eV")
print(f"site distance d = {d:.2f} angstrom")
print(f"hbar^2/m = {HBAR2_OVER_M:.4f} eV angstrom^2")
print("Table from diagonalization (f_strong = strong-coupling law)")
print(" U/t  U(eV) omega(eV) ionic_wt  X2(A^2)     f     f_strong f/f_strong")
for ratio, r in zip(ratios, results):
    row = (f"{ratio:4d} {ratio*t:6.2f} {r['omega']:8.4f} {r['ionic']:9.5f}"
           f" {r['X2']:9.5f} {r['f']:8.5f}")
    if ratio:
        fs = f_strong(ratio * t, t, d)
        row += f" {fs:9.5f} {r['f']/fs:8.4f}"
    else:
        row += "    (none)   (none)"
    print(row)
print(f"Detailed case: U = {U_case:.2f} eV, U/t = {U_case/t:.1f}")
print(f"R = {np.sqrt(U_case**2 + 16*t**2):.4f} eV")
print(f"ground energy E0 = {case['E'][0]:.4f} eV")
print(f"singlet-triplet splitting = {-case['E'][0]:.4f} eV")
print(f"its strong-coupling estimate 4t^2/U = {4*t**2/U_case:.4f} eV")
print(f"covalent amplitude cos(alpha) = {abs(covalent @ case['g']):.4f}")
print(f"ionic amplitude sin(alpha) = {abs(ionic_even @ case['g']):.4f}")
print(f"ionic weight = {case['ionic']:.5f}")
print(f"transition energy = {case['omega']:.4f} eV")
print(f"transition energy = {case['omega']/HARTREE_EV:.5f} hartree")
print(f"matrix element |X| = {np.sqrt(case['X2']):.4f} angstrom")
print(f"dipole strength |X|^2 = {case['X2']:.4f} angstrom^2")
print(f"dipole strength |X|^2 = {case['X2']/BOHR_A**2:.4f} bohr^2")
print(f"hopping energy <T> = {case['kinetic']:.4f} eV")
print(f"oscillator strength f = {case['f']:.4f} (dimensionless)")
print(f"f from hopping energy = {-d**2*case['kinetic']/HBAR2_OVER_M:.4f}")
print(f"strong-coupling law for f = {f_strong(U_case, t, d):.4f}")
print(f"orientational average f/3 = {case['f']/3:.4f}")
print(f"Slopes evaluated near U/t = {U_big/t:.0f}")
print(f"d ln f / d ln U at fixed t = {slope_f_U:.4f}")
print(f"d ln f / d ln t at fixed U = {slope_f_t:.4f}")
print(f"d ln |X|^2 / d ln U at fixed t = {slope_X2_U:.4f}")
print(f"U/t where f is 1 percent below the law = {one_percent:.2f}")
print("verified")
```

Output:

```
hopping t = 0.50 eV
site distance d = 3.00 angstrom
hbar^2/m = 7.6200 eV angstrom^2
Table from diagonalization (f_strong = strong-coupling law)
 U/t  U(eV) omega(eV) ionic_wt  X2(A^2)     f     f_strong f/f_strong
   0   0.00   1.0000   0.50000   4.50000  1.18111    (none)   (none)
   1   0.50   1.2808   0.37873   3.40859  1.14584   4.72443   0.2425
   2   1.00   1.6180   0.27639   2.48754  1.05642   2.36222   0.4472
   4   2.00   2.4142   0.14645   1.31802  0.83517   1.18111   0.7071
   8   4.00   4.2361   0.05279   0.47508  0.52821   0.59055   0.8944
  16   8.00   8.1231   0.01493   0.13436  0.28646   0.29528   0.9701
  32  16.00  16.0623   0.00386   0.03475  0.14650   0.14764   0.9923
  64  32.00  32.0312   0.00097   0.00876  0.07368   0.07382   0.9981
Detailed case: U = 4.00 eV, U/t = 8.0
R = 4.4721 eV
ground energy E0 = -0.2361 eV
singlet-triplet splitting = 0.2361 eV
its strong-coupling estimate 4t^2/U = 0.2500 eV
covalent amplitude cos(alpha) = 0.9732
ionic amplitude sin(alpha) = 0.2298
ionic weight = 0.05279
transition energy = 4.2361 eV
transition energy = 0.15567 hartree
matrix element |X| = 0.6893 angstrom
dipole strength |X|^2 = 0.4751 angstrom^2
dipole strength |X|^2 = 1.6965 bohr^2
hopping energy <T> = -0.4472 eV
oscillator strength f = 0.5282 (dimensionless)
f from hopping energy = 0.5282
strong-coupling law for f = 0.5906
orientational average f/3 = 0.1761
Slopes evaluated near U/t = 400
d ln f / d ln U at fixed t = -0.9999
d ln f / d ln t at fixed U = 1.9999
d ln |X|^2 / d ln U at fixed t = -1.9999
U/t where f is 1 percent below the law = 28.07
verified
```
